# Why a fixed-time oxide Arrhenius plot misses the reaction barrier: verification in Python

```python
"""
Result under test: an oxide grows from a bare surface as
    dx/dt = A exp(-x/L),   A = A0 exp(-E/kT),   L independent of temperature.
An Arrhenius plot of the thickness x reached at one fixed time has the slope
    E_app = E g,   g = (L/x) (1 - exp(-x/L)),   and not E.
Symbols: x thickness (nm), t time (min), L decay length (nm), A initial rate
(nm/min), E reaction barrier (eV), beta = 1/kT (1/eV), n = dln(x)/dln(t).
Thicknesses are obtained by numerical integration of the growth equation and
slopes by finite differences; the closed formulas are compared with these.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

K_B = const.k / const.e                  # eV/K
BARRIER = 2.0                            # eV
DECAY = 2.0                              # nm
RATE_REF = 8.0                           # nm/min at the reference temperature
T_REF = 1200.0                           # K
HOLD = 1.0                               # min
TARGET = 3.0                             # nm, for the time-to-thickness method
TEMPS = np.array([1100.0, 1150.0, 1200.0, 1250.0])


def inv_kt(temp):
    return 1.0 / (K_B * temp)


BETA_REF = inv_kt(T_REF)
BETAS = inv_kt(TEMPS)


def initial_rate(beta):
    return RATE_REF * np.exp(-BARRIER * (beta - BETA_REF))


def integrate(rate, minutes, start=0.0):
    """Final thickness for dx/dt = rate(t, x)."""
    sol = solve_ivp(lambda t, y: [rate(t, y[0])], (0.0, minutes), [start],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def thickness(beta, minutes=HOLD, decay=DECAY, start=0.0, tail=0.0,
              tail_barrier=2.0, decay_energy=0.0):
    """Isothermal growth, with optional effects that the basic law neglects."""
    a = initial_rate(beta)
    length = decay * np.exp(-decay_energy * (beta - BETA_REF))
    extra = tail * np.exp(-tail_barrier * (beta - BETA_REF))
    return integrate(lambda t, x: a * np.exp(-x / length) + extra,
                     minutes, start)


def arrhenius_slope(quantity, beta, step=1e-3):
    """-dln(quantity)/dbeta by central difference, in eV."""
    return -np.log(quantity(beta + step) / quantity(beta - step)) / (2 * step)


def growth_exponent(thickness_at_time, minutes=HOLD, step=1e-3):
    up, down = np.exp(step), np.exp(-step)
    return np.log(thickness_at_time(minutes * up)
                  / thickness_at_time(minutes * down)) / (2 * step)


def time_to_target(beta, **options):
    return brentq(lambda t: thickness(beta, t, **options) - TARGET,
                  1e-3, 100.0, xtol=1e-12, rtol=1e-12)


def reduction(x, decay=DECAY):
    return decay / x * (1.0 - np.exp(-x / decay))


# Growth law and apparent barrier over a wide range of x/L
for minutes in (0.01, 0.1, 1.0, 100.0, 1e4):
    x = thickness(BETA_REF, minutes)
    log_law = DECAY * np.log(1 + RATE_REF * minutes / DECAY)
    assert abs(x / log_law - 1) < 1e-8
    slope = arrhenius_slope(lambda b: thickness(b, minutes), BETA_REF)
    assert abs(slope - BARRIER * reduction(x)) < 1e-5
    ratio = x / DECAY
    if minutes == 0.01:
        assert abs(slope / BARRIER - (1 - ratio / 2)) < ratio**2 / 5
    if minutes == 1e4:
        assert abs(slope / BARRIER - 1 / ratio) < 1e-4

# Control: without self-limitation the plot does return the barrier
slope_free = arrhenius_slope(lambda b: thickness(b, decay=1e7), BETA_REF)
assert abs(slope_free - BARRIER) < 1e-5

# Another separable law, close to parabolic growth: slope = n E, near E/2
def parabolic(beta, minutes=HOLD):
    a = initial_rate(beta)
    return integrate(lambda t, x: a / (1 + x / 1e-3), minutes)


slope_par = arrhenius_slope(parabolic, BETA_REF)
n_par = growth_exponent(lambda t: parabolic(BETA_REF, t))
assert abs(slope_par - n_par * BARRIER) < 1e-5
assert abs(slope_par - BARRIER / 2) < 0.02

# The fixed-time experiment
films = np.array([thickness(b) for b in BETAS])
local = np.array([arrhenius_slope(thickness, b) for b in BETAS])
exponents = np.array([growth_exponent(lambda t, b=b: thickness(b, t))
                      for b in BETAS])
assert np.allclose(local, BARRIER * reduction(films), atol=1e-5)
assert np.allclose(exponents, reduction(films), atol=1e-5)
assert np.all(np.diff(local) < 0)
fit = -np.polyfit(BETAS, np.log(films), 1)[0]
r_squared = np.corrcoef(BETAS, np.log(films))[0, 1]**2
assert local.min() < fit < local.max()


def rate_at_end(beta):
    return initial_rate(beta) * np.exp(-thickness(beta) / DECAY)


slope_rate = arrhenius_slope(rate_at_end, BETA_REF)
x_ref = thickness(BETA_REF)
assert abs(slope_rate - BARRIER * np.exp(-x_ref / DECAY)) < 1e-5

# Cures
times = np.array([time_to_target(b) for b in BETAS])
fit_time = np.polyfit(BETAS, np.log(times), 1)[0]
assert abs(fit_time - BARRIER) < 1e-6
fit_linearized = -np.polyfit(BETAS, np.log(np.expm1(films / DECAY)), 1)[0]
assert abs(fit_linearized - BARRIER) < 1e-6
chord = np.log(films[3] / films[1]) / (BETAS[1] - BETAS[3])
t_short, t_long = 0.8, 1.25
x_short, x_long = thickness(BETA_REF, t_short), thickness(BETA_REF, t_long)
n_two_times = np.log(x_long / x_short) / np.log(t_long / t_short)
barrier_from_n = chord / n_two_times
assert abs(barrier_from_n / BARRIER - 1) < 0.05    # finite intervals

# Consequence of taking the fitted slope for the reaction barrier
beta_cold = inv_kt(1000.0)
rate_true = initial_rate(beta_cold)
rate_wrong = RATE_REF * np.exp(-fit * (beta_cold - BETA_REF))

# Initial oxide and temperature-dependent decay length
START, E_DECAY = 0.5, 0.1                # nm, eV
with_start = lambda b: thickness(b, start=START)
x_s = with_start(BETA_REF)
slope_start = arrhenius_slope(with_start, BETA_REF)
formula_start = BARRIER * DECAY / x_s * (1 - np.exp(-(x_s - START) / DECAY))
assert abs(slope_start - formula_start) < 1e-5
with_decay = lambda b: thickness(b, decay_energy=E_DECAY)
slope_decay = arrhenius_slope(with_decay, BETA_REF)
g_ref = reduction(x_ref)
assert abs(slope_decay - (g_ref * BARRIER + (1 - g_ref) * E_DECAY)) < 1e-5
slope_time_decay = -arrhenius_slope(
    lambda b: time_to_target(b, decay_energy=E_DECAY), BETA_REF)
g_target = reduction(TARGET)
assert abs(slope_time_decay
           - (BARRIER + E_DECAY * (1 - g_target) / g_target)) < 1e-5

# Further neglected effects
TAIL = 0.25                              # nm/min at the reference temperature
RAMP = 50.0 * 60.0                       # K/min
T_IDLE = 800.0                           # K, growth below this is negligible
OFFSET = 5.0                             # K, wafer hotter than its reading


def with_ramps(beta):
    top = 1.0 / (K_B * beta)
    ramp_time = (top - T_IDLE) / RAMP
    heating = lambda t, x: (initial_rate(inv_kt(T_IDLE + RAMP * t))
                            * np.exp(-x / DECAY))
    cooling = lambda t, x: (initial_rate(inv_kt(top - RAMP * t))
                            * np.exp(-x / DECAY))
    x = integrate(heating, ramp_time)
    x = thickness(beta, start=x)
    return integrate(cooling, ramp_time, x)


def with_offset(beta):
    return thickness(inv_kt(1.0 / (K_B * beta) + OFFSET))


effects = [("basic law", thickness),
           ("linear tail", lambda b: thickness(b, tail=TAIL)),
           ("initial oxide", with_start),
           ("L(T)", with_decay),
           ("ramps", with_ramps),
           ("5 K offset", with_offset)]

# Size of one SiO2 formula unit from a rough density of the amorphous oxide
DENSITY, MOLAR_MASS = 2.2e3, 60.08e-3    # kg/m3, kg/mol
layer = (MOLAR_MASS / (DENSITY * const.N_A))**(1 / 3) * 1e9

print(f"barrier E = {BARRIER:.2f} eV, decay length L = {DECAY:.2f} nm")
print(f"initial rate A at {T_REF:.0f} K = {RATE_REF:.2f} nm/min")
print(f"fixed growth time = {HOLD:.2f} min")
print("T (K), 1/kT (1/eV), A (nm/min), x (nm), g = n, E_app (eV):")
for T, b, x, n, e in zip(TEMPS, BETAS, films, exponents, local):
    print(f"  {T:.0f}  {b:.3f}  {initial_rate(b):.3f}  {x:.3f}"
          f"  {n:.4f}  {e:.3f}")
print(f"straight-line fit to ln x: {fit:.3f} eV")
print(f"squared correlation of that fit: {r_squared:.4f}")
print(f"slope without self-limitation: {slope_free:.3f} eV")
print(f"slope for nearly parabolic growth: {slope_par:.3f} eV")
print(f"slope of rate at fixed time, 1200 K: {slope_rate:.3f} eV")
print(f"time to reach {TARGET:.1f} nm (min), by temperature:")
for T, t in zip(TEMPS, times):
    print(f"  {T:.0f} K: {t:.3f} min")
print(f"barrier from times to fixed thickness: {fit_time:.3f} eV")
print(f"barrier from ln(exp(x/L)-1): {fit_linearized:.3f} eV")
print(f"slope of ln x between 1150 and 1250 K: {chord:.3f} eV")
print(f"x at 1200 K after {t_short:.2f} min: {x_short:.3f} nm")
print(f"x at 1200 K after {t_long:.2f} min: {x_long:.3f} nm")
print(f"growth exponent from these two times: {n_two_times:.4f}")
print(f"barrier from slope / exponent: {barrier_from_n:.3f} eV")
print(f"initial rate at 1000 K, true E: {rate_true:.3f} nm/min")
print(f"initial rate at 1000 K, fitted slope: {rate_wrong:.3f} nm/min")
print(f"overestimate of that rate: factor {rate_wrong / rate_true:.2f}")
print(f"tail at 1200 K = {TAIL:.2f} nm/min, tail barrier = 2.00 eV")
print(f"initial oxide = {START:.2f} nm, E_L = {E_DECAY:.2f} eV")
print(f"ramps = {RAMP / 60:.0f} K/s from and to {T_IDLE:.0f} K")
print("effect: x (nm), E_app (eV) at 1200 K; the same at 1250 K:")
for name, model in effects:
    row = [(model(b), arrhenius_slope(model, b)) for b in BETAS[2:]]
    print(f"  {name}: {row[0][0]:.3f}, {row[0][1]:.3f};"
          f" {row[1][0]:.3f}, {row[1][1]:.3f}")
print(f"time-to-3-nm slope with L(T), 1200 K: {slope_time_decay:.3f} eV")
print(f"SiO2 formula-unit layer: {layer:.3f} nm")
print(f"layers in the 1100 K film: {films[0] / layer:.1f}")
print("tests ok")
```

Running it gives:

```
barrier E = 2.00 eV, decay length L = 2.00 nm
initial rate A at 1200 K = 8.00 nm/min
fixed growth time = 1.00 min
T (K), 1/kT (1/eV), A (nm/min), x (nm), g = n, E_app (eV):
  1100  10.550  1.379  1.049  0.7782  1.556
  1150  10.091  3.451  2.005  0.6314  1.263
  1200  9.670  8.000  3.219  0.4971  0.994
  1250  9.284  17.341  4.538  0.3951  0.790
straight-line fit to ln x: 1.159 eV
squared correlation of that fit: 0.9898
slope without self-limitation: 2.000 eV
slope for nearly parabolic growth: 1.008 eV
slope of rate at fixed time, 1200 K: 0.400 eV
time to reach 3.0 nm (min), by temperature:
  1100 K: 5.050 min
  1150 K: 2.018 min
  1200 K: 0.870 min
  1250 K: 0.402 min
barrier from times to fixed thickness: 2.000 eV
barrier from ln(exp(x/L)-1): 2.000 eV
slope of ln x between 1150 and 1250 K: 1.012 eV
x at 1200 K after 0.80 min: 2.870 nm
x at 1200 K after 1.25 min: 3.584 nm
growth exponent from these two times: 0.4974
barrier from slope / exponent: 2.034 eV
initial rate at 1000 K, true E: 0.167 nm/min
initial rate at 1000 K, fitted slope: 0.851 nm/min
overestimate of that rate: factor 5.09
tail at 1200 K = 0.25 nm/min, tail barrier = 2.00 eV
initial oxide = 0.50 nm, E_L = 0.10 eV
ramps = 50 K/s from and to 800 K
effect: x (nm), E_app (eV) at 1200 K; the same at 1250 K:
  basic law: 3.219, 0.994; 4.538, 0.790
  linear tail: 3.371, 1.028; 4.844, 0.859
  initial oxide: 3.329, 0.909; 4.596, 0.758
  L(T): 3.219, 1.044; 4.645, 0.859
  ramps: 3.278, 0.987; 4.610, 0.784
  5 K offset: 3.348, 0.963; 4.671, 0.767
time-to-3-nm slope with L(T), 1200 K: 2.093 eV
SiO2 formula-unit layer: 0.357 nm
layers in the 1100 K film: 2.9
tests ok
```
